Force constants at fixed D and fixed E, and longitudinal optical modes

**1. A case that can be seen through**

Take a cubic crystal with two ions per cell of volume Ω. Let u be the displacement of the positive sublattice relative to the negative one, along one axis, and let E be the macroscopic field along that axis. To first order the polarisation and the force on the relative coordinate are

P = Zu/Ω + ε0(ε∞ − 1)E,

f = −K^E u + ZE.

Here Z is the Born charge in coulombs, ε∞ is the relative permittivity with the ions clamped, and K^E is the force constant when E is held at zero.

Now hold the displacement field D = ε0E + P at zero instead. Substitution of P gives

0 = ε0ε∞E + Zu/Ω, so E = −Zu/(Ωε0ε∞).

The moving ions create a field that pushes them back. Inserting it in the force gives

f = −[K^E + Z²/(Ωε0ε∞)] u.

The bracket is the force constant at fixed D. The added term is positive whatever the sign of Z. One factor Z measures the polarisation made by the displacement, the other the force exerted by the resulting field, and ε∞ measures how far the electrons screen that field.

The theorem below derives this from the energy functional, for any number of sublattices, for anisotropic crystals and for states in a non-zero field. It also settles which components of D must be held for a longitudinal wave.

**2. Setting and theorem**

The crystal is an insulator with a neutral cell, and the cell vectors are held fixed throughout. The vector v collects the 3N Cartesian displacements of the N sublattices. The occupied Kohn–Sham states are described by real parameters y, with redundant gauge freedom removed. E_KS(y,v) is the energy without a macroscopic field, and P(y,v) is the ionic plus Berry-phase polarisation. P is defined up to a quantum, so one branch is followed continuously.

The Stengel–Spaldin–Vanderbilt functional in SI units is

U(D,v) = stat_y { E_KS(y,v) + (Ω/2ε0)|D − P(y,v)|² }.

The symbol stat_y means the value at a stationary point in y. The companion function at fixed field is

F(E,v) = stat_y { E_KS(y,v) − ΩE·P(y,v) − Ωε0|E|²/2 }.

The last term of F does not depend on y or v. It affects neither states nor forces, and it is kept because it makes D the variable conjugate to E.

Assume that the stationary state is a local minimum of the fixed-E expression, with a positive definite matrix of second derivatives in y. It then varies smoothly with E and v. Define

Z_αi = Ω ∂P_α/∂v_i at fixed E,

ε_αβ = δ_αβ + (1/ε0) ∂P_α/∂E_β at fixed v.

Let K^E and K^D be the second-derivative matrices of F and U with respect to v, at fixed E and at fixed D.

**Theorem.** At a common state of the two functionals:

(a) K^D = K^E + Zᵀε⁻¹Z/(Ωε0).

(b) The difference K^D − K^E is positive semidefinite and has rank at most three.

(c) If the component of D along a unit vector n is held fixed, together with the components of E normal to n, the force-constant matrix is

K^n = K^E + (Zᵀn)(Zᵀn)ᵀ/(Ωε0 n·ε·n).

(d) About a state of zero field, K^n with n = q/|q| governs the ionic motion in a long wave of wavevector q, in the limit q → 0 taken with q ≫ ω/c.

K^D thus exceeds K^E in the sense of the energy of a displacement pattern, not element by element. A pattern with no dipole, Zw = 0, has the same second-order energy in both cases. A uniform translation is one such pattern, because the cell is neutral.

**3. Two lemmas**

**Lemma 1.** Let y be stationary for U at given (D,v), and set E = (D − P)/ε0. Then y is stationary for F at (E,v), and

U = F + ΩE·D, ∂F/∂E = −ΩD, ∂U/∂v|_D = ∂F/∂v|_E.

*Proof.* Differentiating the quadratic term of U by the chain rule gives

∂/∂y [(Ω/2ε0)|D − P|²] = −(Ω/ε0)(D − P)·∂P/∂y = −ΩE·∂P/∂y.

The stationarity condition for U is therefore

∂E_KS/∂y − ΩE·∂P/∂y = 0,

which is also the condition for F at fixed E. At this common state

U = E_KS + Ωε0|E|²/2,

F = E_KS − ΩE·P − Ωε0|E|²/2.

Subtraction gives U − F = ΩE·P + Ωε0|E|² = ΩE·D.

Because F is stationary in y, its first derivative with respect to E comes from the explicit dependence alone: ∂F/∂E = −ΩP − Ωε0E = −ΩD. By the same argument, both derivatives with respect to v equal

∂E_KS/∂v|_y − ΩE·∂P/∂v|_y.

The forces are therefore equal. ∎

Equal forces do not imply equal force constants. When the ions move, the two conditions lead to different neighbouring states: one keeps E, the other lets E change.

**Lemma 2.** The tensor ε is symmetric and its eigenvalues are at least one.

*Proof.* Symmetry follows from ∂²F/∂E_α∂E_β = −Ω ∂D_α/∂E_β = −Ωε0ε_αβ, since second derivatives commute. For the eigenvalues, let H be the matrix of second derivatives in y of the fixed-E expression, and let B = ∂P/∂y. Varying the stationarity condition at fixed v gives

H δy = ΩBᵀδE, so δP = B δy = ΩBH⁻¹Bᵀ δE.

Since H is positive definite, BH⁻¹Bᵀ is positive semidefinite. Hence ε = 1 + (Ω/ε0)BH⁻¹Bᵀ has no eigenvalue below one. ∎

**4. Proof of the theorem**

*Part (a).* Let g = ∂F/∂v at fixed E; the force is −g. Its dependence on the field follows from interchanging derivatives:

∂g_i/∂E_α = ∂/∂v_i (∂F/∂E_α) = −Ω ∂D_α/∂v_i|_E = −Ω ∂P_α/∂v_i|_E = −Z_αi.

The term ε0E in D drops out because E is held in the v derivative. For small changes of v and E together,

δg = K^E δv − Zᵀ δE. (1)

The change of D is

δD = ε0ε δE + Z δv/Ω. (2)

At fixed D the left side of (2) vanishes. Lemma 2 ensures that ε can be inverted, so

δE = −ε⁻¹Z δv/(Ωε0). (3)

Insert (3) in (1). The two minus signs combine to a plus:

δg = [K^E + Zᵀε⁻¹Z/(Ωε0)] δv.

By Lemma 1, g is also the derivative of U at fixed D. The bracket is therefore K^D.

*Part (b).* For any displacement pattern w,

wᵀ(K^D − K^E)w = (Zw)ᵀε⁻¹(Zw)/(Ωε0) ≥ 0.

The rank is at most three because Z has three rows.

*Part (c).* Now the allowed field change is δE = n δE_n. Projecting (2) on n and setting n·δD = 0 gives

0 = ε0(n·ε·n)δE_n + n·Z δv/Ω,

so δE_n = −n·Zδv/(Ωε0 n·ε·n). Equation (1) becomes δg = K^E δv − (Zᵀn)δE_n, which yields K^n.

*Part (d).* In a wave with q ≫ ω/c the field is quasi-static. Then curl E = 0 gives q × E = 0, so E is parallel to q. There is no free charge, so div D = 0 gives q·D = 0. When the wavelength is also long compared with the cell, the local relations between force, polarisation, displacement and field tend to (1) and (2), taken about E = 0. These are the conditions of part (c) with n = q/|q|. ∎

**Remark on electrical boundary conditions.** Part (c) also describes the interior of a thick insulating film with normal n and no free surface charge, whose ions move uniformly while the in-plane field is held at zero. Ideal short-circuited electrodes instead hold the average field across the film at zero, which gives K^E. Surface and electrode contributions are outside the statement.

**5. Fixing all of D is a stronger condition**

For a pattern w put p = Zw. The Cauchy–Schwarz inequality, applied to ε^(1/2)n and ε^(−1/2)p, gives

(n·p)² ≤ (n·ε·n)(p·ε⁻¹·p).

Divide by Ωε0 n·ε·n. The left side becomes the term added in K^n and the right side the term added in K^D. Hence

wᵀK^E w ≤ wᵀK^n w ≤ wᵀK^D w.

For given masses, the ordered squared frequencies obey the same inequalities, by the min–max property of eigenvalues. The second inequality becomes an equality when p is parallel to ε·n.

A lattice of polarisable point ions shows the difference. Its tetragonal cell measures 0.40 × 0.40 × 0.44 nm, with ions of charge ±e at the corner and the centre. Their polarisability volumes are 0.001 and 0.003 nm³, their masses 25 and 50 u, and a spring of 400 eV/nm² couples the sublattices. The optical frequencies in THz are:

- fixed E: 6.025, 6.701, 6.701
- small q along the Cartesian direction (1,0,1)/√2: 6.360, 6.701, 8.683
- all of D fixed: 8.622, 8.730, 8.730

The second row comes from a direct lattice sum at |q| = 0.003 nm⁻¹, in which neither Born charges nor ε are supplied. The check's output labels its direction [101]; this means the Cartesian direction given above, not the lattice direction. Its force-constant matrix differs from K^n by at most 2.1 × 10⁻⁷ of the largest matrix element.

The mode along y is transverse to q and stays at 6.701 THz. The x and z motions mix, and one combination becomes mostly longitudinal. Fixing all of D raises all three modes, so the third row is not the spectrum of this wave. Its entries are the longitudinal frequencies of long waves along the principal axes. The motion along z, for example, is longitudinal when q is along z and transverse when q is normal to z. The squared ratio of these two frequencies is 2.0478, and 6.025 × √2.0478 = 8.622 THz.

**6. The functional tested in a finite field**

The identity in part (a) does not require E = 0. A two-band chain with a discretised Berry phase provides a test in which the electrons respond non-linearly. The chain has period 0.42 nm, cell volume 0.030 nm³, two electrons per cell and 12 k points. The site energies are ±3 eV. Each site carries a core of charge +e; the −3 eV site is at the origin and the +3 eV site at 0.21 nm + u, and the bond of length 0.21 nm + u has the weaker hopping when u is positive. The two hoppings have magnitudes 2.5 eV ∓ (12 eV/nm)u, and a spring of 1500 eV/nm² acts on u. The test state has u = 0.005 nm and a field of 2 MV/cm.

Finite differences of F at fixed E give K^E = 1344.641 eV/nm². Finite differences of U, with the electrons solved afresh at fixed D, give K^D = 1715.889 eV/nm². The difference is 371.248 eV/nm².

The response at fixed E gives Z = 1.518 e and ε = 3.743. With e²/ε0 = 18.095 eV nm, the formula predicts

18.095 × 1.518² / (0.030 × 3.743) ≈ 371 eV/nm²,

in agreement with the finite differences. Here Z and ε belong to the state in the field, not to the field-free crystal. At 2 MV/cm the non-linearity is weak: both differ from their field-free values at the same u by less than 0.1%. The unrounded numbers still resolve it, since the field-free values would give 371.76 instead of 371.248 eV/nm². All these numbers belong to the 12-point string, for which the identity holds as it stands; they are not converged with respect to the mesh. At zero field, going from 12 to 200 k points moves ε from 3.743 to 3.832, Z from 1.519 to 1.514 e and the Born-charge term from 371.8 to 360.9 eV/nm², a shift of about 3%.

**7. Cubic diatomic crystals**

**Corollary.** Let a cubic crystal have two ions per cell, with masses m₁ and m₂, Born charges ±Z*e and scalar permittivity ε∞. With μ = m₁m₂/(m₁ + m₂),

ω_LO² = ω_TO² + Z*²e²/(Ωε0ε∞μ).

*Proof.* Let u be the relative displacement. Then Zv = Z*e u, and in the relative coordinate K^E is the scalar μω_TO². By part (c) the energy per cell is

½μω_TO²|u|² + (Z*e n·u)²/(2Ωε0ε∞).

For u perpendicular to n the second term vanishes, which leaves two modes at ω_TO. For u parallel to n the equation of motion is

μ d²u/dt² = −[μω_TO² + Z*²e²/(Ωε0ε∞)]u,

and division by μ gives ω_LO². ∎

If all of D is fixed, n·u is replaced by |u|, and all three modes lie at ω_LO. In this cubic case a fixed-D calculation gives the correct LO frequency, but not the two TO modes that accompany it in a wave.

The same frequency follows from the dielectric function. In a field oscillating at ω,

−μω²u = −μω_TO²u + Z*eE, so u = Z*eE/[μ(ω_TO² − ω²)].

Adding the ionic polarisation Z*eu/Ω to the electronic part gives

ε(ω) = ε∞ + Z*²e²/[Ωε0μ(ω_TO² − ω²)].

A longitudinal wave has both E and D parallel to q, and q·D = 0 then requires D = 0. With E non-zero this means ε(ω) = 0. Solving for ω² returns the corollary. At ω = 0, replacing Z*²e²/(Ωε0μ) by ε∞(ω_LO² − ω_TO²) gives

ε(0) = ε∞ω_LO²/ω_TO²,

the Lyddane–Sachs–Teller relation.

**Remark on soft modes.** Suppose K^E for the relative coordinate falls through zero while Z*, Ω and ε∞ stay finite. The static permittivity diverges at the zero, while ω_LO² remains positive. For slightly negative K^E the non-polar state is unstable at E = 0 but stable against this displacement at D = 0, as long as

|K^E| < Z*²e²/(Ωε0ε∞).

A fixed-D calculation can therefore follow states that a fixed-E calculation would leave.

**Remark on supercells.** Let the periodic cell hold M primitive cells, and displace one ion of the cubic crystal in each supercell. Its Born charge is unchanged, but the volume in the theorem is MΩ. The diagonal force constants at fixed D and fixed E then differ by Z*²e²/(MΩε0ε∞), which falls as 1/M. If all M cells move together, the dipole grows as M, the added energy as M²/M = M, and the added energy per primitive cell is independent of M. The electrical condition thus matters little for one ion in a large supercell, but fully for the collective mode.

**8. An example with MgO-like numbers**

Take rough values typical of MgO: cubic edge 0.42 nm, Z* = 2, ε∞ = 3 and TO frequency 12 THz. The primitive cell has Ω = 0.42³/4 = 0.01852 nm³. Masses of 24.3 and 16.0 u give μ = 9.648 u.

The force constant at fixed E is

K^E = μ(2π × 12 THz)² = 568.4 eV/nm².

The Born-charge term is

4 × 18.095 / (3 × 0.01852) ≈ 1303 eV/nm²,

so K^D = 1871 eV/nm². More than two thirds of the longitudinal stiffness comes from the macroscopic field. The stiffness ratio is 1871/568.4 = 3.29, hence

f_LO = 12 × √3.29 ≈ 21.8 THz, or 726 cm⁻¹,

ε(0) = 3 × 3.29 ≈ 9.9.

Now freeze in a relative displacement of 1 pm. At fixed E the polarisation changes by 1.73 μC/cm². At fixed D the electrons screen part of this, and the change is 1.73/3 = 0.58 μC/cm². The induced field is −0.651 V/nm, or −6.5 MV/cm. It exerts a restoring force of 2 × 0.651 = 1.30 eV/nm on the relative coordinate, which equals the Born-charge term times 0.001 nm.

This field matters for a finite-field calculation. With a rough gap of 8 eV, the potential drop equals the gap over 8/0.651 = 12.3 nm, about 29 cubic edges. This length is a scale, not a sharp threshold. Strings of k points that represent a sufficiently long length in units of this scale no longer have the local minimum that the theorem assumes; the actual limit depends on the bands and the mesh. In the chain of section 6 the minimum survives until the potential drop over the string is about 5.5 times the gap for 12 k points and about 6.5 times the gap for 24, so there the scale is a cautious one and the test state at 2 MV/cm lies far inside it. A smaller displacement lowers the field in proportion.

**9. The real material and the limits of the model**

Measured values for MgO are roughly 22 THz for the LO frequency and 10 for the static permittivity, so the example lies in the right regime. Since its inputs were themselves chosen as typical of MgO, this shows their mutual consistency and is not a prediction from first principles.

Heating shifts both the TO and the LO frequency. Assume a linear expansion of 10⁻⁵ K⁻¹ and a TO Grüneisen parameter of 2.5, both rough, and hold Z* and ε∞ fixed. Between 300 K and 600 K the volume grows by about 0.9%, the TO frequency falls by 2.2% and the LO frequency by 1.0%. The LO shift is smaller because the Born-charge term falls only as 1/Ω. Phonon–phonon scattering at fixed volume, which also shifts and broadens the modes, is left out.

Retardation changes transverse waves. They obey ε(ω)ω² = c²q², and at q = 0.01 nm⁻¹ the lower branch lies 0.22% below the TO frequency. This shift grows rapidly as q falls towards ω/c, where the quasi-static condition of part (d) no longer holds. The longitudinal condition ε(ω) = 0 does not contain c. At q = 0.01 nm⁻¹ the scale of spatial dispersion, (qa)² with a the cubic edge, is 1.8 × 10⁻⁵. The frequency dependence of ε∞ enters on the scale (ħω_LO/gap)² = 1.3 × 10⁻⁴.

The field of the frozen 1 pm displacement is 0.65 of a rough breakdown field of 10 MV/cm. For tunnelling across the gap E_g in a uniform field, a two-band estimate of the exponent is

S = (2/e|E|) ∫ κ(η) dη, κ(η) = (1/ħ)√(2m/E_g) √(E_g²/4 − η²),

where η runs from −E_g/2 to E_g/2, measured from midgap. A band-edge mass of 0.4 electron masses gives S ≈ 88. The tunnelling factor e^(−S) is negligible in this ideal crystal. The estimate does not describe breakdown through defects or hot carriers.

The theorem itself fails when the gap closes, since P and the clamped-ion response then lose the meaning used here. Mobile carriers add screening that ε∞ omits, and they change the LO frequency once their response is no longer slow or weak. If the cell shape is allowed to relax, any linear coupling between strain and ionic displacements changes the force constants, and at fixed D the clamped-ion piezoelectric response enters as well. In rock-salt crystals such as MgO, inversion symmetry makes both vanish at zero field. The computed values behind these estimates are collected in the numerical output.

Table of computed values

```
CHAIN WITH BERRY-PHASE POLARISATION
field at the test state: 2 MV/cm
Born charge: 1.518 e
clamped-ion permittivity: 3.743
K at fixed E, finite differences: 1344.641 eV/nm^2
K at fixed D, finite differences: 1715.889 eV/nm^2
Born-charge term from formula: 371.248 eV/nm^2
TETRAGONAL POLARISABLE-ION LATTICE
Born charge of cation, x: 1.272 e
Born charge of cation, z: 1.391 e
clamped-ion permittivity, x: 1.948
clamped-ion permittivity, z: 1.917
optical modes, fixed E: 6.025, 6.701, 6.701 THz
optical modes, small q along [101] direction: 6.360, 6.701, 8.683 THz
optical modes, all of D fixed: 8.622, 8.730, 8.730 THz
largest relative error of wave formula: 2.1e-07
static/clamped permittivity, z: 2.04780
squared LO/TO ratio, z: 2.04780
WORKED EXAMPLE, ROUGH MgO-LIKE VALUES
cubic edge: 0.42 nm
primitive-cell volume: 0.01852 nm^3
Born charge: 2 e
clamped-ion permittivity: 3
cation mass: 24.3 u
anion mass: 16 u
reduced mass: 9.648 u
TO frequency: 12 THz
K at fixed E: 568.4 eV/nm^2
Born-charge term: 1302.6 eV/nm^2
K at fixed D: 1871.0 eV/nm^2
LO frequency: 21.77 THz
LO wavenumber: 726 cm^-1
static permittivity: 9.87
frozen relative displacement: 1 pm
field induced at fixed D: -6.51 MV/cm
polarisation change at fixed E: 1.730 uC/cm^2
polarisation change at fixed D: 0.577 uC/cm^2
NEGLECTED EFFECTS
wavevector for the next two lines: 0.01 nm^-1
retardation shift of TO: -0.217 %
spatial dispersion scale (qa)^2: 1.8e-05
band gap, rough: 8 eV
electronic dispersion (hbar wLO/gap)^2: 1.3e-04
breakdown field, rough: 10 MV/cm
induced field / breakdown field: 0.65
band-edge mass, rough: 0.4 electron masses
Zener tunnelling exponent: 88.4
string length where potential drop = gap: 12.3 nm
linear expansion, rough: 1e-05 1/K
TO Grueneisen parameter, rough: 2.5
TO shift, 300 K to 600 K: -2.22 %
LO shift, 300 K to 600 K: -0.98 %
```
